# Why square-well absorption peaks do not tightly fix the band-offset ratio

A computed line-up of GaAs against AlGaAs has to be accepted or rejected against some reference. The step in band edges may come from a supercell with an interface, and the reference may be the conduction share \(Q\) of the gap difference, as deduced from quantum-well spectra. The choice matters. For a gap difference \(D=370\) meV, \(Q=0.60\) gives electrons a barrier of 222 meV and \(Q=0.85\) gives them 314.5 meV. At 300 K, where \(k_BT=25.85\) meV, the 92.5 meV between them changes the Boltzmann factor for escape from the bottom of the electron well by \(e^{92.5/25.85}\approx 36\). From a confined level the change is smaller, because the level rises with the barrier: in the 8 nm well modelled below the factor is about 30 from the ground level and 16 from the second. Is a good fit to absorption peaks a sufficient reason to prefer one value?

## The belief and its appeal

The belief is that a square-well model which reproduces many interband peaks, from wells of several widths, has thereby measured \(Q\). It is a reasonable thought. Finite-well levels depend on the well depths, the depths are set by \(Q\), and a dozen peaks seem ample for one unknown. If all masses are held at their reference values, the example below bears this out: moving \(Q\) from 0.60 to 0.85 shifts the lines by 5.9 meV rms and by up to 12.7 meV.

The argument can fail when the hole masses are fitted as well, depending on which lines are in the fit. To see why, we need to know how a line responds to depth and to mass.

## The model

Each carrier moves in one parabolic band with zero in-plane wave vector. The well has width \(L\), flat bands and abrupt interfaces; strain and electron–hole attraction are left out. The depths are

\[
V_e=QD,\qquad V_h=(1-Q)D .
\]

Hole energies are counted positive into the valence band. Above the GaAs gap, a line from hole level \(n'\) to electron level \(n\) lies at \(E_e(n)+E_h(n')\). The strong lines have \(n=n'\).

Let \(m_w\) and \(m_b\) be the well and barrier masses in units of the free-electron mass \(m_0\), and let \(c=\hbar^2/2m_0=38.10\) meV nm². For a bound level,

\[
k^2=\frac{m_wE}{c},\qquad \kappa^2=\frac{m_b(V-E)}{c}.
\]

The envelope \(\psi\) and \(\psi'/m\) are continuous. An even state is \(\cos kz\) inside and decays as \(e^{-\kappa|z|}\) outside, so dividing the two conditions gives

\[
\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}.
\]

Define \(\varphi\) between 0 and \(\pi/2\) by

\[
\tan\varphi=\frac{m_bk}{m_w\kappa}=\sqrt{\frac{m_bE}{m_w(V-E)}} .
\]

The even condition becomes \(\tan(kL/2)=\cot\varphi=\tan(\pi/2-\varphi)\), so \(kL+2\varphi\) is an odd multiple of \(\pi\). For an odd state, \(\sin kz\) gives \(\cot(kL/2)=-\cot\varphi\), so \(kL+2\varphi\) is an even multiple. Together,

\[
kL+2\varphi=n\pi,\qquad n=1,2,\dots
\]

The left side grows with \(E\), so each \(n\) has at most one bound level.

One limit already shows the difficulty. As \(V\to\infty\) at fixed \(E\), \(\varphi\to0\) and \(k=n\pi/L\). A strong line is then at

\[
\frac{c\,n^2\pi^2}{L^2}\left(\frac1{m_e}+\frac1{m_h}\right).
\]

It contains the reduced mass and no \(Q\) at all. Information about \(Q\) enters through the penetration of the envelopes into the barriers.

## How a line responds to depth and mass

Take \(\psi\) real and normalized, and let \(\chi\) be 1 in the barriers and 0 in the well. The energy is

\[
E=\int\left[\frac{c}{m}\psi'^2+V\chi\psi^2\right]dz=T+VP,
\]

where \(T\) is the kinetic energy and \(P=\int\chi\psi^2dz\) is the probability in the barriers.

Let a parameter change, and let \(\eta\) be the resulting rate of change of \(\psi\). The part of \(dE\) that comes through \(\psi\) is

\[
2\int\left[\frac{c}{m}\psi'\eta'+V\chi\psi\eta\right]dz=2E\int\psi\eta\,dz=0 .
\]

The first equality follows by integrating by parts: the interface terms cancel because \(\psi'/m\) and \(\eta\) are continuous, and what remains is the Schrödinger equation. The last follows because \(\int\psi^2dz\) stays equal to 1. Hence only the explicit dependence on the parameter survives:

\[
\frac{dE}{dV}=P,\qquad \frac{dE}{d\ln m}=-T .
\]

In the second relation the well and barrier masses are scaled together, so \(1/m\) changes by the same fraction everywhere.

Raising \(Q\) deepens the electron well at the rate \(D\) and makes the hole well shallower at the same rate. A line therefore moves as

\[
\frac{d(E_e+E_h)}{dQ}=D(P_e-P_h).
\]

The two shifts oppose each other. The remainder can be cancelled by a change of hole mass, which adds \(-T_h\,d\ln m_h\). Setting the total to zero gives

\[
\frac{d\ln m_h}{dQ}=\frac{D(P_e-P_h)}{T_h}.
\]

If the right side were the same for every line, along the whole path in \(Q\), the fit could not determine \(Q\). How nearly equal the ratios are is a matter of numbers.

## Twelve lines, two partitions

The example uses wells of 8, 12 and 18 nm with barriers of about 30% aluminium. The well masses are 0.067 for the electron, 0.34 for the heavy hole and 0.09 for the light hole. The electron barrier mass is 0.092, and the hole barrier masses are 1.15 times the well masses. These are rough typical inputs. They generate a synthetic list, not measured data, at \(Q=0.60\): nine heavy-hole lines and three light-hole lines. The list is a selection: it keeps only the \(n=1\) light-hole lines, as for a spectrum in which the higher ones are not resolved. At \(Q=0.60\) the model binds six more light-hole lines with \(n=n'\ge2\), all with squared overlaps of 0.97 or more. What they would change is taken up at the end.

For the second heavy-hole line of the 12 nm well, \(P_e=0.1045\), \(P_h=0.0219\) and \(T_h=19.64\) meV. The required rate is

\[
\frac{370\,(0.1045-0.0219)}{19.64}=1.56 .
\]

Extended linearly over \(\Delta Q=0.25\), this asks for a heavy-hole mass of \(0.34\,e^{0.39}\approx0.50\). The nine heavy-hole lines have ratios from 1.09 to 2.38, so by the same estimate they ask for masses from about 0.45 to 0.62. All want a heavier hole, but not the same one. The degeneracy is approximate.

A least-squares fit at \(Q=0.85\), with the electron mass and the barrier-to-well mass ratios held fixed, gives hole masses of 0.503 and 0.063. The rms misfit drops from 5.9 to 1.5 meV, and the largest is 2.5 meV. Some of the lines, in meV above the GaAs gap, are:

| Well, line | \(Q=0.60\) | \(Q=0.85\), refitted |
|---|---:|---:|
| 8 nm, heavy 1 | 51.7 | 51.7 |
| 8 nm, heavy 2 | 199.2 | 201.5 |
| 12 nm, heavy 3 | 241.8 | 244.1 |
| 18 nm, heavy 3 | 130.5 | 127.9 |
| 8 nm, light 1 | 70.8 | 69.5 |

Diagonalizing the same Hamiltonian on a grid reproduces all twelve lines, for both partitions, to about 0.02 meV. The small misfit is therefore not a fault of root finding.

The two lines with the largest ratios, 8 nm heavy 2 and 12 nm heavy 3, end up too high, as expected if they wanted a still heavier hole. The linear estimate should not be pressed further, because the hole well loses more than 60% of its depth. For the fourth line of the 18 nm well it predicts the wrong sign of the misfit.

The light-hole mass moves the other way. Since a lighter hole raises these lines, at least one of them must have been too low at the old mass: there the light hole lost more energy from its shallower well than the electron gained.

The other partitions tried fit no worse. Refitting at \(Q=0.50\), 0.70 and 0.80 leaves rms misfits of 1.1, 0.7 and 1.3 meV.

## Would real spectra notice?

With noiseless lines and a complete model, misfits of 1 to 2 meV would still reject \(Q=0.85\). Real GaAs/AlGaAs wells do not offer that certainty. Narrowing the 8 nm well by one monolayer, about 0.283 nm, raises its second heavy-hole line by 9.3 meV, four times that line's misfit. A width error moves all lines of a well together, so it cannot absorb every discrepancy, but it limits what a few meV can prove.

Exciton binding lowers the observed lines. Its size depends on the hole mass in the plane of the well, which is not the growth-direction mass used for the levels. The Luttinger relations turn the heavy- and light-hole masses above into an in-plane heavy-hole mass of about 0.11. With a permittivity of 12.9, this mass gives 3.4 meV in the three-dimensional hydrogenic formula and 13.6 meV in the two-dimensional one; in the true bulk limit the direction-averaged hole mass of about 0.14 applies, which gives 3.7 meV. Using the growth-direction mass of 0.34 instead would give 4.6 and 18.3 meV, which is too much. How it varies with width and level must be known before the misfits above can be interpreted.

Electron nonparabolicity, estimated with a well mass growing as \(1+E/E_g\) and \(E_g=1520\) meV, lowers the reference lines by up to 12.7 meV. It does not remove the ambiguity: when both partitions include it, the refit leaves 1.1 meV rms, with a heavy-hole mass of 0.44. Coupling to the split-off band is smaller: for the 8 nm light-hole line a second-order estimate gives 0.7 meV, and diagonalizing the two coupled hole bands gives 1.0 meV.

The refitted masses are themselves evidence. A heavy-hole mass of 0.50 along the growth direction is high for GaAs, and a light-hole mass of 0.063 is low. If the electron mass and the well widths are known too, independent knowledge of both restores much of the sensitivity, as the 5.9 meV misfit with all masses unchanged shows. The widths matter here: if each may be adjusted as well, increases of 0.2 to 0.4 nm bring that misfit down to 2.7 meV. So \(Q\) has then been fixed by the peaks, the masses and the widths together. The fitted masses are compensating parameters and should not be reported as measurements.

## What weak lines add

Lines between unequal levels separate the two wells. The difference between the lines e1–h3 and e1–h1 is \(E_h(3)-E_h(1)\), in which the electron energy cancels. In the 12 nm well it is 45.3 meV for \(Q=0.60\) and 27.4 meV for the refitted \(Q=0.85\).

Such lines are weak. Parity forbids e1–h2 in a symmetric well. It allows e1–h3, but in infinitely deep wells the electron and hole envelopes are the same set of orthogonal functions, and the overlap vanishes. With finite barriers the squared overlap is 0.008 for \(Q=0.60\) and 0.001 for \(Q=0.85\), against nearly 1 for e1–h1.

Adding e1–h3 and e3–h1 for the 12 and 18 nm wells, and refitting at \(Q=0.85\) with the electron mass fixed, raises the rms misfit to 7.0 meV. The compensation is then broken. If the electron mass is also freed, however, the misfit falls back to 2.0 meV, at masses of 0.077, 0.249 and 0.048 for electron, heavy hole and light hole. The largest misfit is then 4.7 meV. Within this list, the weak lines decide firmly only in company with independent masses.

The higher light-hole lines left out of the list also break the compensation, on the side of large \(Q\), because a bound hole level cannot lie above the hole well depth. In the 8 nm well the second light-hole level is at 112 meV for \(Q=0.60\). At \(Q=0.85\) the hole well is 55.5 meV deep and the second electron level rises by only about 21 meV, so with the electron mass fixed a bound e2–lh2 line falls at least about 36 meV short, whatever the hole mass. Adding only e2–lh2 of the 12 and 18 nm wells to the twelve lines raises the misfit at \(Q=0.85\) to 2.2 meV rms and 5.3 meV at most. With all six added, \(Q=0.70\) misses one line by about 15 meV, while \(Q=0.50\) still fits to 0.9 meV rms. Resonances above the barrier and the nonparabolicity of high light-hole levels lie outside this model.

For judging a computed line-up, then, a value of \(Q\) from strong square-well peaks should be taken together with the masses assumed in the fit. The lines that entered the fit matter as much. If the hole masses were free and only heavy-hole and \(n=1\) light-hole lines were used, agreement with the peaks is poor ground for rejecting a calculation whose conduction step differs by several tens of meV. Securely assigned higher light-hole lines set a lower bound on the hole well depth, and so an upper bound on \(Q\). The full line list and the fits at other partitions are in the numerical output below.

## Table of computed values

```
hbar^2/(2 m0) = 38.100 meV nm^2; gap step D = 370 meV
well masses e, hh, lh = 0.067, 0.34, 0.09 m0
barrier/well mass ratio: e 1.373, holes 1.15
Q=0.60: depths e 222.0, hole 148.0 meV
Q=0.85: depths e 314.5, hole 55.5 meV
Refit at each Q: m_hh, m_lh (m0), rms and max misfit (meV)
  0.50  0.273  0.0893  1.12  2.36
  0.60  0.340  0.0900  0.00  0.00
  0.70  0.410  0.0863  0.73  1.40
  0.80  0.478  0.0746  1.27  2.29
  0.85  0.503  0.0632  1.49  2.53
Q=0.85, masses unchanged: rms 5.88, max 12.68 meV
L(nm) band n: line Q=0.60, refitted Q=0.85, difference (meV)
   8 hh 1:   51.71   51.67  -0.04
   8 hh 2:  199.17  201.46  +2.29
   8 lh 1:   70.77   69.53  -1.24
  12 hh 1:   28.31   27.96  -0.36
  12 hh 2:  112.09  111.02  -1.07
  12 hh 3:  241.77  244.11  +2.34
  12 lh 1:   39.56   40.30  +0.74
  18 hh 1:   14.65   14.32  -0.34
  18 hh 2:   58.44   57.14  -1.30
  18 hh 3:  130.45  127.92  -2.53
  18 hh 4:  226.55  224.76  -1.79
  18 lh 1:   20.76   21.89  +1.13
largest root-versus-grid difference = 0.0204 meV
hh at Q=0.60: L(nm) n P_e P_h T_h(meV) dln(m_h)/dQ
   8 1 0.0595 0.0148   9.13 1.81
   8 2 0.2803 0.0637  35.30 2.27
  12 1 0.0245 0.0053   4.96 1.43
  12 2 0.1045 0.0219  19.64 1.56
  12 3 0.3313 0.0533  43.19 2.38
  18 1 0.0093 0.0018   2.54 1.09
  18 2 0.0380 0.0073  10.11 1.13
  18 3 0.0931 0.0170  22.61 1.25
  18 4 0.2239 0.0319  39.77 1.79
12 nm, h3-h1: Q=0.60 45.33, Q=0.85 27.41 meV
12 nm, Q=0.60, squared overlap: e1-h1 0.9856, e1-h3 0.00772
12 nm, Q=0.85, squared overlap: e1-h1 0.9988, e1-h3 0.00094
with 4 cross lines, Q=0.85, m_e fixed: rms 7.02 meV, m_hh 0.422 m0
same, m_e free: rms 1.97 meV; m_e, m_hh, m_lh = 0.0765, 0.249, 0.0479 m0
nonparabolic shift (gap 1520 meV): -12.74 to -0.06 meV
refit with nonparabolicity: rms 1.12 meV, m_hh 0.441, m_lh 0.0626 m0
exciton binding 3D to 2D limit (eps 12.9): 4.58 to 18.30 meV; with refitted m_hh 4.83 to 19.34
8 nm hh n=2, width less 0.283 nm: +9.28 meV
8 nm lh n=1, split-off coupling (gap 340 meV): about 0.73 meV
kT at 10 K = 0.86, at 300 K = 25.85 meV
```
